\section*{Mean Electron Collection Time in a Field-Free Photodiode Absorber}

\section*{The device and the model}

In a uni-travelling-carrier photodiode, light is absorbed in a p-type layer. The photogenerated holes join a large population of majority holes. The electrons are minority carriers and must leave the layer to enter a depleted collector. This problem concerns the time they spend in the absorber.

Let the absorber occupy $0<x<W$. A barrier at $x=0$ blocks electrons, and the collector begins at $x=W$. The layer is wide in the other two directions, so one coordinate suffices. The assumptions are:
\begin{itemize}
\item electrons move by diffusion with a constant coefficient $D$, and there is no electric field;
\item generation is uniform in $x$;
\item the electron density is low enough for electrons to move independently;
\item recombination is negligible during collection.
\end{itemize}
Until part (d), the collecting face is taken as perfect: an electron that reaches it leaves at once and does not return. The particle flux $J$ is positive toward the collector. The collection time runs from the generation of an electron to its passage through $x=W$. Transit through the collector and charging of the circuit are not included.

\section*{(a) Mean time from a given starting point}

\textbf{Question.} Formulate the diffusion problem for one electron. Find its mean collection time $T(x)$ when it starts at $x$, and then the mean $\tau$ for uniform generation.

\textbf{Solution.} Let $n(x,t)$ be the probability density for the electron to be at $x$ and still uncollected at time $t$. Conservation, $\partial_t n=-\partial_x J$, with Fick's law, $J=-D\,\partial_x n$, gives
\begin{equation}
\frac{\partial n}{\partial t}=D\frac{\partial^2 n}{\partial x^2},\qquad
\left.\frac{\partial n}{\partial x}\right|_{0}=0,\qquad n(W,t)=0 .
\label{diff}
\end{equation}
The first boundary condition states that no flux crosses the blocking face. The second describes perfect collection.

The survival probability is $P(t)=\int_0^W n\,dx$, with $P(0)=1$. The probability of collection between $t$ and $t+dt$ is $-\dot P\,dt$. The mean collection time is therefore
\begin{equation}
\langle t\rangle=\int_0^\infty t(-\dot P)\,dt
=\bigl[-tP\bigr]_0^\infty+\int_0^\infty P\,dt=\int_0^\infty P\,dt .
\label{surv}
\end{equation}
The boundary term vanishes because $P$ decays exponentially at late times, as part (c) shows.

The time integral can be found without solving for $n$. Take a function $T(x)$, as yet unspecified, and integrate by parts twice:
\begin{align}
\frac{d}{dt}\int_0^W Tn\,dx
&=D\int_0^W T\,\frac{\partial^2 n}{\partial x^2}\,dx\nonumber\\
&=D\left[T\frac{\partial n}{\partial x}-T'n\right]_0^W+D\int_0^W T''n\,dx .
\label{parts}
\end{align}
At $x=0$ the first boundary term is zero, and the second vanishes if $T'(0)=0$. At $x=W$ the second is zero because $n=0$, and the first vanishes if $T(W)=0$. If we also require $DT''=-1$, the right-hand side becomes $-P(t)$. Integrating over all times, with $n\to0$ at late times, gives
\begin{equation}
\int_0^W T(x)\,n(x,0)\,dx=\int_0^\infty P\,dt=\langle t\rangle .
\label{avg}
\end{equation}
For an electron that starts at one point, the left side is $T$ at that point. Thus $T(x)$ is the required local mean time.

Integrating $T''=-1/D$ once, with $T'(0)=0$, gives $T'=-x/D$. Integrating again, with $T(W)=0$, gives
\begin{equation}
T(x)=\frac{W^2-x^2}{2D}.
\label{local}
\end{equation}
For uniform generation $n(x,0)=1/W$, and equation (\ref{avg}) becomes
\begin{equation}
\tau=\frac1W\int_0^W\frac{W^2-x^2}{2D}\,dx
=\frac{1}{2DW}\left(W^3-\frac{W^3}{3}\right)
=\frac{W^2}{3D}.
\label{main}
\end{equation}
An electron born at the blocking face needs $W^2/(2D)$ on average. Electrons born nearer the collector lower the mean to two thirds of that value.

\section*{(b) Stored charge and a second geometry}

\textbf{Question.} Recover $\tau$ from the electrons stored under steady illumination, and explain why the two calculations agree. What changes if both faces collect?

\textbf{Solution.} Let $G$ be the steady generation rate per unit length, and let $n_s(x)$ be the steady number of electrons per unit length. Then $dJ/dx=G$ and $J(0)=0$, so $J=Gx$. Fick's law gives $dn_s/dx=-Gx/D$. With $n_s(W)=0$,
\begin{equation}
n_s(x)=\frac{G}{2D}(W^2-x^2),\qquad
N=\int_0^W n_s\,dx=\frac{GW^3}{3D}.
\end{equation}
The exit flux is $J(W)=GW$. The ratio $N/J(W)$ is $W^2/(3D)$, as before.

The agreement follows from superposition. Electrons are created at the total rate $GW$, and those created a time $t$ ago remain with probability $P(t)$. Hence $N=GW\int_0^\infty P\,dt=GW\tau$.

If both faces collect perfectly, the density is symmetric about the midplane, where the flux must vanish. Each half is then an absorber of width $W/2$ with one blocking face, so
\begin{equation}
\tau_{\rm two}=\frac{(W/2)^2}{3D}=\frac{W^2}{12D}.
\end{equation}
At fixed $W$ and $D$ this is four times shorter, but half of the electrons leave through the face away from the collector. The blocking face sends them all to the collector, at the cost of a longer mean time.

\section*{(c) The distribution of collection times}

\textbf{Question.} Find $P(t)$ for uniform generation. Is the decay a single exponential with time constant $\tau$?

\textbf{Solution.} The functions $\cos(q_kx/W)$ have zero slope at $x=0$. They vanish at $x=W$ if $q_k=(k+\tfrac12)\pi$, with $k=0,1,2,\ldots$ Each decays at the rate $q_k^2D/W^2$, so
\begin{equation}
n(x,t)=\sum_k a_k\cos\!\left(\frac{q_kx}{W}\right)e^{-q_k^2Dt/W^2}.
\end{equation}
The cosines are mutually orthogonal, and the integral of each squared cosine over the layer is $W/2$. Projecting the initial density $1/W$ gives
\begin{equation}
a_k=\frac2W\int_0^W\frac1W\cos\!\left(\frac{q_kx}{W}\right)dx
=\frac{2\sin q_k}{Wq_k}.
\end{equation}
Integrating $n$ over the layer supplies another factor $W\sin q_k/q_k$. Since $\sin^2q_k=1$,
\begin{equation}
P(t)=\sum_{k=0}^\infty\frac{2}{q_k^2}\,e^{-q_k^2Dt/W^2}.
\label{modes}
\end{equation}

The time integral is $(2W^2/D)\sum_kq_k^{-4}$. The standard sum $\sum_k(2k+1)^{-4}=\pi^4/96$ gives $\sum_kq_k^{-4}=(16/\pi^4)(\pi^4/96)=1/6$, and again $\tau=W^2/(3D)$.

The decay is not a single exponential. The slowest mode carries $8/\pi^2\approx0.81$ of the initial population. The other modes describe the faster loss of electrons born near the collector. At $t=\tau$, equation (\ref{modes}) gives $P=0.356$, whereas a single exponential would give $e^{-1}=0.368$. The values are close, but the early arrivals differ strongly, and this affects the frequency response.

\section*{(d) A collector that accepts electrons at finite speed}

\textbf{Question.} Replace perfect collection by $J(W)=Sn(W)$, where $S$ is an exit velocity. Find the new mean time, and estimate $S$ for a face that transmits a fraction $\theta$ of the electrons striking it.

\textbf{Solution.} At $x=W$ we now have $D\,\partial_xn=-Sn$. The boundary term in equation (\ref{parts}) becomes $-[ST(W)+DT'(W)]\,n(W)$. It vanishes if
\begin{equation}
-DT'(W)=S\,T(W).
\end{equation}
The equation for $T$ and the condition at $x=0$ are unchanged, so $T'(W)=-W/D$ and $T(W)=W/S$. Therefore
\begin{equation}
T(x)=\frac{W^2-x^2}{2D}+\frac WS,\qquad
\tau_S=\frac{W^2}{3D}+\frac WS .
\label{finite}
\end{equation}
The added time is the same for every starting point. An electron must first reach the face, and from there its mean remaining time is $W/S$, including any returns into the layer.

To estimate $S$, let $m$ be the effective mass and $M(v)$ the normalized Maxwell distribution of the velocity component $v$ along $x$. Its variance is $v_T^2=k_BT_0/m$, where $T_0$ is the temperature. If collisions randomize the velocity at the rate $1/\tau_c$, the distribution to first order in the density gradient is
\begin{equation}
f(x,v)=M(v)\left[n-\tau_cv\frac{dn}{dx}\right],\qquad D=v_T^2\tau_c .
\end{equation}
The expression for $D$ follows from $J=\int vf\,dv=-\tau_cv_T^2\,dn/dx$. The flux toward the collector is
\begin{equation}
F_+=\int_0^\infty vf\,dv=nv_R+\frac J2,\qquad
v_R=\int_0^\infty vM\,dv=\sqrt{\frac{k_BT_0}{2\pi m}} .
\end{equation}
The term $J/2$ arises because half of $\int v^2M\,dv$ comes from positive velocities. If the collector returns no electrons, $J=\theta F_+$ at the face. Solving $J=\theta(nv_R+J/2)$ for $J$ gives
\begin{equation}
S\simeq\frac{\theta}{1-\theta/2}\,v_R .
\label{S}
\end{equation}
For full transmission $S\simeq2v_R$. This is an estimate because the gradient expansion is not accurate within about one free path of the face. It also takes $\theta$ to be the same for all velocities; a barrier that passes only the faster electrons gives a different $S$ for the same transmitted fraction.

The limit of a thin absorber shows why the correction is needed. Perfect collection gives an effective speed $W/\tau=3D/W$, which grows without bound as $W\to0$. The exit term exceeds the diffusion term when $W<3D/S$. Below that width $W^2/(3D)$ is less than half of $\tau_S$.

\section*{(e) Frequency response}

\textbf{Question.} Let the generation be modulated as $e^{i\omega t}$. Find the response $H(\omega)$ of the exit flux, and relate its half-power frequency to the mean time.

\textbf{Solution.} For unit total generation amplitude, the density amplitude obeys $i\omega n=Dn''+1/W$. Put $k=\sqrt{i\omega/D}$ and $z=kW$. The solution with zero slope at $x=0$ is
\begin{equation}
n=\frac{1}{i\omega W}\,(1-B\cosh kx).
\end{equation}
The condition $-Dn'(W)=Sn(W)$ requires $DkB\sinh z=S(1-B\cosh z)$, or $B=S/(S\cosh z+Dk\sinh z)$. Since $i\omega=Dk^2$, the exit flux is $-Dn'(W)=B\sinh z/z$. Its reciprocal is
\begin{equation}
\frac1H=z\coth z+\frac{i\omega W}{S},
\label{H}
\end{equation}
where the last term comes from $zDk/S=Dk^2W/S$.

Write $a=W^2/(3D)$ and $b=W/S$, so that $z^2=3i\omega a$. From $z\coth z=1+z^2/3-z^4/45+\cdots$,
\begin{equation}
\frac1H=1+i\omega(a+b)+\frac{\omega^2a^2}{5}+\cdots .
\end{equation}
The linear term contains $\tau_S=a+b$, as it must, because $H$ is the Fourier transform of the collection-time distribution. To second order in frequency,
\begin{equation}
\frac{1}{|H|^2}\simeq1+\omega^2\left[(a+b)^2+\tfrac25a^2\right].
\label{second}
\end{equation}
A single exponential of the same mean lacks the term $\tfrac25a^2$. The wider spread of collection times therefore makes the response fall sooner at first. At high frequency the response lies above that of the single exponential, because some electrons are collected almost at once.

Setting the right side of (\ref{second}) equal to 2 for $b=0$ gives $\omega\tau\simeq1/\sqrt{1.4}=0.85$. Solving $|H|^2=1/2$ numerically with the full expression gives $0.87$. The bandwidth of an ideal absorber is thus about 13\% below $1/(2\pi\tau)$.

\section*{(f) Numbers for a photodiode}

\textbf{Question.} Evaluate the result for $W=220$ nm, electron mobility $\mu=4000$ cm$^2$/(V\,s), $m=0.041$ free-electron masses and $T_0=300$ K. Take full transmission at the exit.

\textbf{Solution.} These are rough typical values for a near-infrared InGaAs/InP uni-travelling-carrier photodiode. Full transmission presumes that the conduction-band step between InGaAs and InP has been smoothed away by the design of the junction. A residual barrier $\phi$ passes only a fraction of about $e^{-\phi/k_BT_0}$ of the incident flux, which is 0.14 for $\phi=50$ meV, and the exit term would then dominate. The Einstein relation for nondegenerate electrons gives
\begin{equation}
D=\mu\frac{k_BT_0}{e}=4000\times0.02585=103.4\ {\rm cm^2/s}.
\end{equation}
With $W=2.2\times10^{-5}$ cm,
\begin{equation}
\frac{W^2}{3D}=\frac{4.84\times10^{-10}}{3\times103.4}\ {\rm s}=1.56\ {\rm ps}.
\end{equation}
The one-sided thermal velocity is $v_R=1.33\times10^7$ cm/s, so $S\simeq2.66\times10^7$ cm/s and $W/S=0.83$ ps. The total is $\tau_S=2.39$ ps. The exit term adds 53\% to the ideal time, so perfect collection is a poor approximation at this width. The two terms would be equal at $3D/S\approx117$ nm.

The numerical half-power frequency of equation (\ref{H}) is 89 GHz for perfect collection and 62 GHz with the finite exit velocity. The corresponding values of $1/(2\pi\tau)$ and $1/(2\pi\tau_S)$ are 102 and 67 GHz. The finite free path discussed in part (g) lowers the 62 GHz value to about 58 GHz within the collision model used there. These frequencies describe the absorber alone. Collector transit and circuit charging also shape the response of a complete diode.

\section*{(g) How far the assumptions hold}

\textbf{Question.} Estimate the main effects left out, changing one at a time from the 2.39 ps case.

\textbf{Solution.} \emph{Finite free path.} The length $D/v_T=v_T\tau_c$, called the free path in this text, is 31 nm, so the layer is only seven free paths wide. The three-dimensional mean free path $\sqrt{8/\pi}\,v_T\tau_c$ is longer, about 50 nm. A Monte Carlo calculation can replace the diffusion equation: 200\,000 electrons fly freely for exponentially distributed times of mean $\tau_c=D/v_T^2=0.093$ ps, and each collision draws a new velocity from $M(v)$. It gives 2.59 ps, 8\% above equation (\ref{finite}). For a layer 30 free paths wide, the same method with 40\,000 electrons gives $344\,\tau_c$, against $338\,\tau_c$ from the formula, a difference of 2\%. The simple collision law is itself a model.

\emph{Reflection at the exit.} For $\theta=1/2$, equation (\ref{S}) gives $S=\tfrac23v_R$, a third of its former value. The exit term triples and the total becomes 4.04 ps, an increase of 69\%. This is the largest change considered here. For comparison, halving $D$ at fixed $S$ would double the diffusion term and add 1.56 ps, while halving the transmission adds 1.66 ps. In this example the two quantities therefore matter about equally.

\emph{Field of the hole current.} Take a current density $j=10$ kA/cm$^2$, an acceptor density $p=10^{18}$ cm$^{-3}$ and a hole mobility $\mu_p=100$ cm$^2$/(V\,s), again rough values. The holes carry the whole current at $x=0$ and none at $x=W$. Neglecting hole diffusion, the field magnitude is $(j/e\mu_pp)(1-x/W)$, which starts at 624 V/cm. Holes drift toward $x=0$, so the field pushes electrons toward the collector. A finite-volume solution of the drift-diffusion problem gives 2.19 ps, about 8.5\% less than without the field. The field is proportional to the current, so this shift grows at higher current: at 100 kA/cm$^2$ the same model gives about 1.2 ps.

\emph{Nonuniform absorption.} For an absorption coefficient of 0.7 $\mu$m$^{-1}$ and a single pass of light, $T(x)$ must be averaged with an exponential weight. The mean is 2.42 ps for light entering at the blocking face and 2.36 ps for light entering at the collecting face. Either shift is about 1\%.

\emph{Recombination.} With a lifetime $\tau_n$, an electron collected after time $t$ has escaped recombination with probability $e^{-t/\tau_n}$. For $\tau_n\gg\tau_S$ the lost fraction is about $\tau_S/\tau_n$. A rough lifetime of 1000 ps gives 0.24\%.

\emph{Electron density.} At 10 kA/cm$^2$ the mean density $j\tau_S/(eW)$ is $6.8\times10^{15}$ cm$^{-3}$. This is 3\% of the effective density of states of the conduction band and 0.7\% of the doping. Nondegenerate statistics and low injection are therefore reasonable.

\emph{Temperature.} Suppose that the diode runs at 360 K and that $\mu\propto T_0^{-1.5}$. Then $D\propto T_0^{-0.5}$ and $S\propto T_0^{0.5}$. The diffusion term rises by a factor $\sqrt{1.2}=1.095$ and the exit term falls by the same factor. Equation (\ref{finite}) then gives 2.46 ps, a rise of 3\%. The small shift comes from a near cancellation that depends on the assumed exponent. A temperature-independent mobility would give $1.56/1.2+0.83/1.095=2.06$ ps, a fall of 14\%, and $\mu\propto T_0^{-2}$ would give a rise of 10\%. The sign and size of the effect therefore require the measured temperature law of the mobility.

\emph{Initial energy.} A photon of wavelength 1550 nm exceeds a gap of 0.75 eV by about 50 meV, comparable with the mean thermal energy $\tfrac32k_BT_0=39$ meV. The electron and the hole share this excess in inverse proportion to their masses. An electron created with a heavy hole receives most of it and can start hotter than the lattice. The cooling of such electrons is outside this model, and its effect on the time has not been estimated.

Among the effects estimated here, the failure of perfect collection matters most for these parameters. Equation (\ref{finite}) puts the correction at 0.83 ps for a fully transmitting exit and three times as much for a half-transmitting one. For full transmission, the Monte Carlo time of 2.59 ps implies a somewhat larger correction, 1.03 ps. Some designs also grade the doping or composition to create a deliberate field toward the collector. The field-free formula does not apply to them. At fixed $D$ and $S$, a field of that sign shortens the collection time, as the hole-current field does in the estimate above. At fixed material parameters, thinning the absorber reduces the time as $W^2$ while $W\gg3D/S$, but more weakly once the exit term matters. For full transmission $3D/S$ is only about four free paths, so the diffusion description fails before the time becomes clearly proportional to $W$.
